# How Fluctuating Exchange Axes Reduce Tunneling Polarization and Magnetoresistance, part 2

A magnetic tunnel junction is warmed from absolute zero to 300 K. Its interfaces lose 10% and 16% of their magnetization, yet its tunneling magnetoresistance, $\mathrm{TMR}=(G_P-G_{AP})/G_{AP}$, falls by 40%. Why is the loss so much larger than that of either interface?

$G_P$ and $G_{AP}$ are the small-bias conductances for parallel and antiparallel magnetizations. Electrode $i=1,2$ has polarization $P_i$ along its local exchange axis, the unit vector $\mathbf n_i$, which tilts thermally by an angle $\theta_i$ from its mean direction. Angular brackets denote thermal averages, $\Theta$ is the angle between the mean axes, and $\boldsymbol\sigma$ is the vector of Pauli matrices. For fixed axes the conductance is $G_0(1+P_1P_2\,\mathbf n_1\cdot\mathbf n_2)$, where $G_0$ is the conductance without the spin-dependent term.

The barrier conserves spin. Assumption A2 says that the axes stand still while an electron tunnels and exchange negligible energy with it. A3 says that the local density of states turns rigidly with $\mathbf n_i$. For independent, axially symmetric fluctuations, the theorem then states

$$\langle G\rangle=G_0\left(1+P_1P_2\,m_1m_2\cos\Theta\right),\qquad m_i=\langle\cos\theta_i\rangle. \tag{1}$$

For moments of fixed length, fully aligned at $T=0$, $m_i$ is the interface magnetization relative to its value at $T=0$. With $x=P_1P_2m_1m_2$ and $0<P_1P_2<1$,

$$\mathrm{TMR}=\frac{2x}{1-x},\qquad 1-\frac{\mathrm{TMR}(T)}{\mathrm{TMR}(0)}=\frac{1-m_1m_2}{1-P_1P_2m_1m_2}. \tag{4}$$

With the magnetization losses $\delta_i=1-m_i$, the relative loss of TMR is to leading order

$$\frac{\delta_1+\delta_2}{1-P_1P_2}. \tag{5}$$

The numerical output at the end also lists earlier checks. Sphere averages over both axes tested (1), once with another distribution for electrode 2. A coupling through the barrier, acting on a patch that turns as a unit, gave the covariance $\langle\mathbf n_1\cdot\mathbf n_2\rangle-\langle\mathbf n_1\rangle\cdot\langle\mathbf n_2\rangle$.

### The worked junction

The parameters are round values in the regime of a CoFeB/MgO/CoFeB junction: $P_1=0.75$, $P_2=0.70$, and a parallel resistance-area product of 10 Ω µm² at $T=0$. The bias is 1 mV, well below $k_BT/e=25.9$ mV at 300 K. The interface magnetizations follow Bloch's law, $m_i=1-\alpha_iT^{3/2}$, with $\alpha_1=2\times10^{-5}$ and $\alpha_2=3\times10^{-5}$ K$^{-3/2}$.

At $T=0$, $P_1P_2=0.525$ and

$$G_0=\frac{1}{10\times1.525}=0.0656\ \text{S/µm}^2,\qquad \mathrm{TMR}(0)=\frac{2\times0.525}{0.475}=221\%.$$

At 300 K, $T^{3/2}=5196$ K$^{3/2}$. Hence $\delta_1=0.104$ and $\delta_2=0.156$, so that $m_1=0.896$ and $m_2=0.844$. The effective polarizations are $0.75\times0.896=0.672$ and $0.70\times0.844=0.591$, and their product is $x=0.397$. It follows that

$$\mathrm{TMR}=\frac{2\times0.397}{0.603}=132\%.$$

The resistance-area products are $15.25/1.397=10.9$ Ω µm² in the parallel state and $15.25/0.603=25.3$ Ω µm² in the antiparallel state. The second was 32.1 Ω µm² at $T=0$, so most of the change in resistance lies in the antiparallel state. The two conductances change by equal and opposite amounts.

| $T$ (K) | $P_1m_1$ | $P_2m_2$ | TMR (%) |
|---|---|---|---|
| 0 | 0.750 | 0.700 | 221 |
| 100 | 0.735 | 0.679 | 199 |
| 200 | 0.708 | 0.641 | 166 |
| 300 | 0.672 | 0.591 | 132 |
| 400 | 0.630 | 0.532 | 101 |

Equation (4) answers the opening question. At 300 K, $1-m_1m_2=0.244$, and division by 0.603 gives a loss of 40%. The leading-order law (5) would give $0.260/0.475=55\%$, which is too much, because it omits $\delta_1\delta_2$ in the numerator and the growth of the denominator. At 10 K the two laws give 0.332% and 0.333%.

### Why the interface magnetization counts

The axes that enter are those seen by the tunneling electron, and a surface can lose magnetization faster than the bulk. Consider a simple cubic ferromagnet with energy $-2J\sum\mathbf S_r\cdot\mathbf S_{r'}$ over neighbouring pairs. Spin $r$ feels the field $\mathbf h_r=2J\sum_{r'}\mathbf S_{r'}$ and precesses by $\hbar\,d\mathbf S_r/dt=\mathbf S_r\times\mathbf h_r$. For small tilts put $S_z=S$ and $u=S_x+iS_y$. The two transverse equations combine to

$$i\hbar\frac{du_r}{dt}=2JS\sum_{r'}(u_r-u_{r'}).$$

At a free surface, layer $l=1$ has no neighbour in layer 0. Its missing term is reproduced by imagining a layer 0 with $u_0=u_1$. Standing waves $u_l\propto\cos[q(l-\tfrac12)]$ satisfy this, since both sides are then $\cos(q/2)$. The mean of $\cos^2$ through the depth is $\tfrac12$, so relative to the bulk the surface weight of a mode is $2\cos^2(q/2)=1+\cos q$. Each magnon lowers the total spin by one unit. The surface therefore loses $1+\langle\cos q\rangle$ times as much as the bulk, the mean being taken over the thermally excited magnons. The ratio approaches 2 when long waves dominate.

Diagonalizing a slab of 61 layers, with $k_BT=0.5$ and an anisotropy gap of 0.05 in units of $2JS$, gave a ratio of 1.90. The separate surface and mid-slab losses agreed with the weights $1+\cos q$ and 1 within the test's tolerance of one part in a thousand. If the losses at 300 K in the example were divided by this ratio, as if bulk magnetization were used by mistake, the TMR would come out as 167% instead of 132%. The slab has ideal free surfaces with unchanged exchange. A real interface with oxide may have weaker or stronger bonds.

### Where the static picture fails: magnon energy

Assumption A2 is not accurate for thermal magnons, at room temperature or below it. A precessing axis of frequency $\omega$ exchanges the energy $\hbar\omega$ with an electron whose spin it flips, and thermal magnons have $\hbar\omega$ comparable with $k_BT$. The effect can be derived to first order in $\delta_i$.

In the static average an electron's spin is reversed relative to the mean axis with probability $\langle\sin^2(\theta_i/2)\rangle=(1-m_i)/2=\delta_i/2$. A reversal in either electrode exchanges the roles of $1+P_1P_2$ and $1-P_1P_2$. With $\Delta=\delta_1+\delta_2$, to first order,

$$\frac{G_P}{G_0}=\left(1-\frac\Delta2\right)(1+P_1P_2)+\frac\Delta2(1-P_1P_2)=1+P_1P_2(1-\Delta),$$

in agreement with the theorem at this order. The second term is the spin-flip channel, and this is where energy is exchanged.

Take one magnon mode and measure energies in $k_BT$, with $x_m=\hbar\omega/k_BT$, $v=eV/k_BT$ and $\nu(y)=1/(e^y-1)$. The mode has the thermal occupation $n=\nu(x_m)$. A magnon carries spin $-\hbar$, so an up electron that absorbs it becomes a down electron. Absorption has weight $n$, and the reverse process, emission, has weight $n+1$. The net current through this channel is proportional to

$$I=n\int f(E-v)\left[1-f(E+x_m)\right]dE-(n+1)\int f(E+x_m)\left[1-f(E-v)\right]dE .$$

To evaluate the integrals, write $A=e^{E-a}$ and $B=e^{E-b}$. Then

$$f(E-a)[1-f(E-b)]=\frac{B}{(1+A)(1+B)}=\frac{B}{B-A}\left[f(E-a)-f(E-b)\right].$$

Here $B/(B-A)=1/(1-e^{-(a-b)})$ does not depend on $E$, and the remaining difference integrates to $a-b$. With $y=v+x_m$ the first integral is $y/(1-e^{-y})=y(1+\nu(y))$. The second, with $a$ and $b$ exchanged, is $y/(e^y-1)=y\,\nu(y)$. Therefore

$$I=y\left[n(1+\nu)-(n+1)\nu\right]=y\left[n-\nu(y)\right].$$

At $v=0$ the bracket vanishes, as equilibrium requires. Differentiate there, using $\nu'=-\nu(\nu+1)$:

$$\left.\frac{dI}{dv}\right|_{0}=-x_m\nu'(x_m)=x_mn(n+1). \tag{6}$$

The opposite flip, down to up with emission, gives forward minus backward current $y'[\nu(y')-n]$ with $y'=x_m-v$. Its derivative with respect to $v$ at zero is again $-x_m\nu'(x_m)$, so both flips have the same conductance.

For a slow mode $n+1\simeq1/x_m$, and (6) reduces to $n$, the static value. In general $n+1=1/(1-e^{-x_m})$, so the ratio to the static value is $x_m/(1-e^{-x_m})$, which exceeds one. Direct integration of the Fermi functions at $x_m=0.3$, 1 and 3 confirmed (6).

Now sum over modes. For a gapless quadratic spectrum in three dimensions the density of modes is proportional to $\sqrt{x_m}$. This also gives Bloch's law, since the total magnon number scales as $T^{3/2}$. If all modes couple to the electron with equal strength, integration by parts yields

$$\int_0^\infty x^{3/2}n(n+1)\,dx=-\int_0^\infty x^{3/2}\frac{dn}{dx}\,dx=\frac32\int_0^\infty\sqrt x\,n\,dx .$$

The boundary term vanishes, because $x^{3/2}n\to\sqrt x\to0$ at small $x$ and $n$ decays exponentially at large $x$. The spin-flip channel is thus $3/2$ times as strong as the static average says. The missing half adds

$$\frac\Delta4(1-P_1P_2)\ \text{to}\ \frac{G_P}{G_0},\qquad \frac\Delta4(1+P_1P_2)\ \text{to}\ \frac{G_{AP}}{G_0}.$$

At 300 K, $\Delta/4=0.065$. The parallel conductance rises from 1.397 to $1.397+0.065\times0.475=1.428$, and the antiparallel one from 0.603 to $0.603+0.065\times1.525=0.702$, in units of $G_0$. The TMR becomes $0.726/0.702=103\%$.

The last digit should not be trusted: the magnon term is of first order in $\Delta$, and different treatments of the higher orders give values from about 100% to 105%. The correction is still close to 30 percentage points, so the static result is not a precise prediction at room temperature. Half the difference $G_P-G_{AP}$ becomes $G_0P_1P_2(1-\tfrac54\Delta)$ to first order, where the theorem has $1-\Delta$. Proportionality to the magnetization holds for the static part alone.

Cooling does not remove this error, because the factor $3/2$ does not depend on temperature. To first order $G_{AP}/G_0$ becomes $1-P_1P_2+\tfrac\Delta4(1+5P_1P_2)$. The relative loss of TMR is then

$$\frac{5\Delta}4+\frac{\Delta(1+5P_1P_2)}{4(1-P_1P_2)}=\frac32\,\frac{\Delta}{1-P_1P_2},$$

which is $3/2$ times the static law (5). This holds for a gapless spectrum and a bias well below $k_BT/e$.

### Short-wave disorder of the axes

Without spin-orbit coupling, assumption A3 holds if all axes in an electrode turn together. A common rotation acts on the Hamiltonian as a unitary spin rotation, and the density matrix rotates with it. If the axis varies from site to site, this argument is lost.

A tight-binding chain shows the size of the effect. It has hopping 1, an exchange energy $-0.8\,\mathbf n\cdot\boldsymbol\sigma$ on each site, electron energy $-1$ and level broadening 0.05. The transverse tilts are Gaussian, with standard deviation 0.35 relative to the longitudinal component before normalization. The end-site polarization, divided by its value 0.40 for aligned axes, compares with the mean cosine as follows.

| Axes along the chain | Polarization ratio | Mean cosine |
|---|---|---|
| common to all sites | 0.907 | 0.907 |
| correlated over 100 sites | 0.907 | 0.907 |
| independent on each site | 0.811 | 0.905 |

For site-random axes the polarization loss is about twice that given by the mean cosine. The averages run over 6000 random samples, which leaves a standard error of about 0.008 in the polarization ratio for site-random axes. The factor of two belongs to this chain at this electron energy. At energy $-2$ the same chain loses less polarization than the mean cosine gives, so the factor should not be carried over to a metal.

### Effects that act on both states

Leakage through defects that ignores spin adds the same $sG_0$ to both conductances. The difference $2G_0x$ is unchanged, so $\mathrm{TMR}=2x/(1-x+s)$. For $s=0.05$ at 300 K this is $0.794/0.653=122\%$.

Thermal smearing multiplies both conductances instead. For a barrier of height $\phi$, width $d$ and effective mass $m^*$, the transmission varies as $e^{-2\kappa d}$ with $\kappa=\sqrt{2m^*\phi}/\hbar$. Raising the electron energy by $E$ lowers $\phi$ by $E$, so to first order the transmission gains a factor $e^{cE}$ with $c=\kappa d/\phi$. Its thermal average, with $a=ck_BT<1$ and the Fermi function $u$ as integration variable, is

$$\int_0^1(1-u)^au^{-a}\,du=\Gamma(1+a)\Gamma(1-a)=\frac{\pi a}{\sin\pi a}.$$

For $d=1.2$ nm, $\phi=1.0$ eV and $m^*=0.4$ electron masses this is 1.017 at 300 K. Keeping the full square root in $\kappa$ instead of the first-order expansion gives 1.019. The factor is common to both states and cancels in the TMR.

### The model beside a real junction

In CoFeB/MgO/CoFeB the crystalline barrier favours states of a certain orbital symmetry. The $P_i$ are therefore effective parameters of the whole junction and not bulk densities of states, and the form $1+P_1P_2\,\mathbf n_1\cdot\mathbf n_2$ is itself an assumption there. A TMR above 100% at room temperature and a resistance-area product near 10 Ω µm² can both be reached in such junctions. The Bloch coefficients are rough and depend on the interface. The model makes the parallel resistance rise between 0 and 300 K, by 9% with static axes and by about 7% with the magnon term. In MgO junctions the parallel resistance usually changes much less, so the model does not account for the two resistances separately. The bias of 1 mV is far below the roughly 0.1 V used to read a memory cell, where electrons can emit magnons with the energy of the bias; that effect is not included here. Dropping the assumption of static axes moves the TMR of the example at 300 K from 132% to about 103%, if the magnons have the gapless three-dimensional spectrum used above. In an electrode only a few nanometres thick they are quantized across the film, and the correction can be smaller. For a thickness of 1.5 nm, a magnon stiffness of 4 meV nm² and a gap of 0.01 meV, with the same $m_i$, the factor $3/2$ becomes about 1.3 and the TMR about 114%. Here each mode carries its surface weight, 1 for the mode uniform across the film and about 2 for the standing waves; with equal weights the values are 1.2 and 118%. The estimate depends on the assumed gap: with 0.1 meV the two values are about 1.4 and 109%. The stiffness and the $m_i$ are also independent assumptions. With a magnetization near 1.3 MA/m, this stiffness alone would give a surface loss of only 4% to 5% at 300 K in such a film. Losses of 10% and 16% presuppose weaker exchange at the interface, which would change the spectrum and the factor as well. Other effects could be as large: the leakage above was given an assumed size, and short-wave disorder was not sized for the junction. Within this model, with $P_1$ and $P_2$ held fixed, a smaller magnetization loss at either interface raises the room-temperature TMR. The numerical output below gives the main values at further digits.

## Values computed for the example and the checks

```
P1, P2 at T=0: 0.75, 0.70
Bloch coefficients: 2.0e-05, 3.0e-05 K^-3/2
RA parallel at T=0: 10.0 ohm um^2
G0 per area: 0.06557 S/um^2
bias 1.0 mV; kT/e at 300 K 25.85 mV
T(K)   m1     m2     P1*m1  P2*m2
  0  1.0000 1.0000 0.7500 0.7000
100  0.9800 0.9700 0.7350 0.6790
200  0.9434 0.9151 0.7076 0.6406
300  0.8961 0.8441 0.6721 0.5909
400  0.8400 0.7600 0.6300 0.5320
T(K)  RA_P   RA_AP (ohm um^2)  TMR(%)
  0  10.000 32.105  221.1
100  10.173 30.443  199.3
200  10.494 27.893  165.8
300  10.915 25.295  131.7
400  11.422 22.938  100.8
300 K sphere average of G/G0, and formula:
  Theta=  0 deg: 1.397106  1.397106
  Theta= 60 deg: 1.198553  1.198553
  Theta=180 deg: 0.602894  0.602894
other distribution, mean cosine 0.7500:
  Theta=0: 1.352830  1.352830
TMR loss at 10 K: 0.332 %, linear law 0.333 %
TMR loss at 300 K: 40.4 %, linear law 54.7 %
Neglected effects, 300 K:
magnon flip weight / static weight: 1.5000
G_P/G0 static 1.3971, with magnon energy 1.4280
G_AP/G0 static 0.6029, with magnon energy 0.7019
TMR with magnon energy: 103.4 %
coupling 10 uJ/m^2, patch side 3 nm
coupling energy/kT 0.0217, covariance 5.36e-04
covariance at coupling 5 kT: 0.0634
barrier 1.2 nm, 1.0 eV, mass 0.4 m_e
thermal smearing factor on G: 1.0168
TMR with leakage 0.05 G0: 121.6 %
magnon slab: kT 0.50, gap 0.05 (units 2JS)
surface/bulk magnetization loss: 1.903
TMR if bulk loss were used: 167.4 %
chain polarization, aligned: 0.4013
chain: polarization ratio, mean cosine
  rigid  0.9067  0.9067
  smooth 0.9066  0.9070
  random 0.8105  0.9046
```
